# Localization length of a disordered wire from the DMPK equation

## Setting

A phase-coherent wire of length $L$ carries $N$ channels per spin. Its transmission eigenvalues are $T_n$, and $g=\sum_nT_n$ is the conductance $G$ in units of $2e^2/h$. Put $\lambda_n=(1-T_n)/T_n\ge 0$ and $s=L/l$. For weak scattering and statistically equivalent channels, the joint density $P(\lambda_1,\dots,\lambda_N;s)$ obeys the DMPK equation, taken here as the starting point:

$$\frac{\partial P}{\partial s}=\frac2\gamma\sum_n\frac{\partial}{\partial\lambda_n}\lambda_n(1+\lambda_n)J\frac{\partial}{\partial\lambda_n}\frac PJ,\qquad J=\prod_{n<m}|\lambda_n-\lambda_m|^\beta,$$

with $\gamma=\beta N+2-\beta$. Time-reversal symmetry without spin-orbit scattering has $\beta=1$, and a magnetic field that breaks it gives $\beta=2$. Time-reversal symmetry with strong spin-orbit scattering has $\beta=4$, and $N$ then counts Kramers pairs. The localization length $\xi$ is defined by $\langle\ln g\rangle\to-2L/\xi$ for large $L$.

## (a) What does $l$ mean?

**Question.** Find the evolution of $\langle f\rangle$ for a smooth symmetric function $f(\lambda)$. Use it to identify $l$ from the reflection of a thin slice.

**Answer.** Multiply the DMPK equation by $f$ and integrate by parts twice. The boundary terms vanish because of the factor $\lambda_n$ at zero and the decay of $P$ at infinity. Hence

$$\frac{d\langle f\rangle}{ds}=\frac2\gamma\Big\langle\sum_n\frac1J\,\partial_{\lambda_n}\big[\lambda_n(1+\lambda_n)J\,\partial_{\lambda_n}f\big]\Big\rangle .\tag{1}$$

Take $f=\sum_n\lambda_n$ and use $\partial_{\lambda_n}\ln J=\beta\sum_{m\ne n}(\lambda_n-\lambda_m)^{-1}$. Combining the terms $(n,m)$ and $(m,n)$ gives

$$\frac{\lambda_n(1+\lambda_n)-\lambda_m(1+\lambda_m)}{\lambda_n-\lambda_m}=1+\lambda_n+\lambda_m .$$

At $s=0$ all $\lambda_n$ vanish, so

$$\frac{d\langle f\rangle}{ds}\Big|_0=\frac2\gamma\Big[N+\frac{\beta N(N-1)}2\Big]=\frac{N(2+\beta N-\beta)}\gamma=N .$$

For a thin slice the reflection eigenvalue is $1-T_n=\lambda_n/(1+\lambda_n)\simeq\lambda_n$. The mean reflection per channel is therefore $dL/l$, for every $\beta$.

## (b) Radial variables

**Question.** Put $\lambda_n=\sinh^2x_n$, $x_n\ge0$, so that $T_n=1/\cosh^2x_n$. Find the equation for the density $p$ of the $x_n$.

**Answer.** Write $S_n=\sinh2x_n$. Since $d\lambda_n=S_n\,dx_n$, we have $p=P\prod_kS_k$ and $\partial_{\lambda_n}=S_n^{-1}\partial_{x_n}$. Also $\lambda_n(1+\lambda_n)=\sinh^2x_n\cosh^2x_n=S_n^2/4$. Multiply the DMPK equation by $\prod_kS_k$. In the $n$th term, $S_n$ cancels the outer $S_n^{-1}$:

$$\frac{\partial p}{\partial s}=\frac1{2\gamma}\sum_n\partial_{x_n}\Big[\Big(\prod_{k\ne n}S_k\Big)JS_n\,\partial_{x_n}\frac PJ\Big].$$

Define $F=J\prod_kS_k$, so that $P/J=p/F$. The bracket is

$$F\,\partial_{x_n}(p/F)=\partial_{x_n}p-p\,\partial_{x_n}\ln F .$$

Thus

$$\frac{\partial p}{\partial s}=\frac1{2\gamma}\sum_n\partial_{x_n}\big[\partial_{x_n}p-v_n\,p\big],\tag{2}$$

$$v_n=\partial_{x_n}\ln F=2\coth2x_n+\beta\sum_{m\ne n}\frac{\sinh2x_n}{\sinh^2x_n-\sinh^2x_m}.$$

This is diffusion with a drift; the $\beta$ term is the repulsion between eigenvalues.

## (c) The long wire

**Question.** Order the variables as $x_1<x_2<\dots<x_N$. Find their distribution for $s\gg\gamma$.

**Answer.** Assume $1\ll x_1$ and gaps much larger than one, to be verified below. Then $2\coth2x_n\to2$. For $m<n$ the fraction in $v_n$ tends to $\sinh2x_n/\sinh^2x_n\to2$. For $m>n$ it is about $-2e^{-2(x_m-x_n)}\to0$. A variable is pushed outward by those below it and no longer feels those above it:

$$v_n\to2+2\beta(n-1).$$

With constant $v_n$, equation (2) separates. Multiplying it by $x_n$, and by $x_n^2$, and integrating by parts gives

$$\frac{d\langle x_n\rangle}{ds}=\frac{v_n}{2\gamma},\qquad\frac{d\langle x_n^2\rangle}{ds}=\frac1{2\gamma}\big(2+2v_n\langle x_n\rangle\big).$$

Subtracting $2\langle x_n\rangle\,d\langle x_n\rangle/ds$ from the second leaves a variance growing at rate $1/\gamma$. To leading order the $x_n$ are independent Gaussians with

$$\langle x_n\rangle=\frac{1+\beta(n-1)}{\gamma}\frac Ll,\qquad\operatorname{Var}x_n=\frac1\gamma\frac Ll .\tag{3}$$

The assumption is consistent. The mean and variance of $x_1$ are both $s/\gamma\gg1$, so the chance that $x_1$ is of order one falls roughly as $\exp(-s/2\gamma)$. Neighbouring gaps have mean $\beta s/\gamma$ and variance $2s/\gamma$, so the chance of a small gap falls roughly as $\exp(-\beta^2s/4\gamma)$. Early encounters shift $\langle x_n\rangle$ by a bounded amount and leave its slope unchanged.

## (d) The localization length

**Question.** Find $\xi$ and the variance of $\ln g$. Does $\langle g\rangle$ decay with the same exponent?

**Answer.** The most transparent channel dominates, since $T_2/T_1\simeq e^{-2(x_2-x_1)}$. With $\cosh x_1\simeq e^{x_1}/2$, $\ln g\simeq\ln4-2x_1$, and (3) gives

$$\langle\ln g\rangle\simeq-\frac{2L}{\gamma l},\qquad\operatorname{Var}\ln g\simeq\frac{4L}{\gamma l}.$$

Comparison with the definition of $\xi$ yields

$$\boxed{\;\xi=(\beta N+2-\beta)\,l\;}$$

and $\operatorname{Var}\ln g\simeq4L/\xi$. The average $\langle g\rangle$ behaves differently. With $a=L/\xi$, its integrand has exponent $-2x_1-(x_1-a)^2/2a$. The unconstrained maximum lies at $x_1=-a$, outside the allowed range, so the largest value is at $x_1=0$. This estimates $\langle g\rangle\sim e^{-L/2\xi}$: rare transparent wires control the average. The Gaussian form is not accurate near $x_1=0$, so no prefactor follows.

## (e) The effect of a magnetic field

**Question.** A field changes $\beta$ from 1 to 2 with $N$ and $l$ held fixed. By what factor does $\xi$ change? Find two signatures that distinguish this from a change of $l$.

**Answer.** From $\xi_1=(N+1)l$ and $\xi_2=2Nl$,

$$\frac{\xi_2}{\xi_1}=\frac{2N}{N+1}.$$

The localization length doubles only in the limit $N\gg1$. For $N=1$ it does not change. With strong spin-orbit scattering, $N$ Kramers pairs ($\beta=4$) become $2N$ separate channels ($\beta=2$). Then $(4N-2)l$ becomes $4Nl$, and the factor $2N/(2N-1)$ is near one for large $N$.

For the signatures, use (3). First, $\langle x_2\rangle/\langle x_1\rangle=1+\beta$, which contains neither $N$ nor $l$. Second,

$$\sum_n\frac{\langle x_n\rangle}L=\frac1{\gamma l}\Big[N+\frac{\beta N(N-1)}2\Big]=\frac1{\gamma l}\frac{N\gamma}2=\frac N{2l},$$

independent of $\beta$. A change of $\beta$ at fixed $N$ leaves this sum alone; a change of $l$ does not. When $N$ Kramers pairs become $2N$ channels, each pair must be counted twice in the first sum for the comparison to hold.

## (f) A narrow GaAs wire

**Question.** A wire of conducting width $W=80$ nm is made from a doped GaAs quantum well with density $n=1.0\times10^{12}$ cm$^{-2}$ and mobility $\mu=3000$ cm$^2$/Vs (rough typical values). Relate $l$ to the transport mean free path $l_{tr}$. Find $\xi$ with and without a field of 0.5 T, and the effect on a wire 3000 nm long.

**Answer.** Use (1) with $f=g$. Since $\partial_{\lambda_n}T_n=-T_n^2$, we have $\lambda_n(1+\lambda_n)\partial_{\lambda_n}f=-(1-T_n)$. Next, $\partial_{\lambda_n}(1-T_n)=T_n^2$ and $T_m-T_n=(\lambda_n-\lambda_m)T_nT_m$. Therefore

$$\frac{d\langle g\rangle}{ds}=-\frac2\gamma\Big\langle\sum_nT_n^2+\beta\sum_{n<m}T_nT_m\Big\rangle=-\frac1\gamma\Big\langle\beta g^2+(2-\beta)\sum_nT_n^2\Big\rangle .$$

For $N\gg1$ in the metallic regime, neglecting fluctuations, this is $dg/ds=-g^2/N$. With $g(0)=N$ the solution is $g=N/(1+s)$, or $g\simeq Nl/L$ for $l\ll L\ll Nl$. The Drude conductance must agree. In two dimensions, $\sigma=e^2\,\dfrac{m}{\pi\hbar^2}\,\dfrac{v_Fl_{tr}}2=\dfrac{e^2}hk_Fl_{tr}$. Setting $\sigma W/L=(2e^2/h)(k_FW/\pi)\,l/L$ gives $l=\dfrac\pi2l_{tr}$. This diffusive $l$ equals the thin-slice $l$ of part (a) only for equivalent channels: in a wide 2D strip with isotropic scattering the thin slice would give $\frac4\pi l_{tr}$. The matching uses $k_FW/\pi$ channels; using the integer $N=6$ found below would raise $l$ and $\xi$ by 6%.

The numbers are:

- $k_F=\sqrt{2\pi n}=0.2507$ nm$^{-1}$ and $k_FW/\pi=6.38$, so $N=6$.
- $l_{tr}=\hbar k_F\mu/e=49.5$ nm and $l=77.7$ nm.
- Without field, $\xi=7\times77.7=544$ nm. With field, $\xi=12\times77.7=933$ nm. The ratio is $12/7=1.71$.

For $L=3000$ nm, $-2L/\xi$ is $-11.0$ without field and $-6.4$ with it. These leading terms alone would raise the typical conductance by $e^{4.6}\approx100$ and give $\ln g$ a standard deviation $\sqrt{4L/\xi}$ of 4.7 and 3.6. Both results are rough, because $L/\xi$ is only 5.5 and 3.2. The bounded shifts noted in part (c) need not be equal in the two cases, and a difference of one in $\ln g$ would already change the factor by $e$. The factor is therefore an order-of-magnitude estimate. Composing isotropic slices with $N=6$ up to this length gives $\langle\ln g\rangle\approx-9.8$ and $-6.0$, a factor $e^{3.8\pm0.2}\approx50$, and standard deviations of about 3.9 and 3.0. An individual wire can depart strongly from the typical factor.

**Beside a real wire.** At 0.5 T the cyclotron radius is 330 nm, well above $W$, and $\mu B=0.15$, so orbital bending is weak. The flux through $\xi W$ is $5.3\,h/e$ with the zero-field $\xi$, enough to justify $\beta=2$. Level broadening, estimated from the mobility as 5.8 meV, is half the subband spacing of 11.4 meV, and small-angle scattering by dopants would make it larger. So $N$ is uncertain by at least about one; $N=5$ or 7 would give a ratio of 1.67 or 1.75. For a symmetric well 15 nm thick and a Dresselhaus coefficient of 20 eV Å$^3$, the lengths for one radian of spin precession are about 1000 and 1800 nm for the linear and cubic terms; a coefficient of 27.5 eV Å$^3$ would give 730 and 1300 nm. These exceed $W$ by far and are comparable with $\xi$ or longer, so spin mixing over $\xi$ is at most partial. Complete mixing would raise the in-field $\xi$ from $2Nl$ to $4Nl$ and the zero-field $\xi$ from $(N+1)l$ to $(4N-2)l$, and the ratio would fall to 1.09. The most severe restriction is phase coherence. An order-of-magnitude estimate, $L_\phi^3=\hbar^2D^2\nu W/k_BT$ with diffusion constant $D$ and density of states $\nu$, gives $L_\phi=\xi$ at roughly 0.1 K without field and at a temperature several times lower with it. At these temperatures $k_BT\tau_\phi/\hbar$ is only 0.3 and 0.2, outside the range of the formula, which needs it to be large. The level spacing in an area $\xi W$, about 1 K without field, is another estimate of the crossover, which is thus known only to lie between about 0.1 and 1 K. At 1 K the thermal length $\sqrt{\hbar D/k_BT}\approx290$ nm is below $\xi$, and the wire is not expected to show the exponential decay calculated here. Even below these temperatures, inelastic hopping between localized states can carry current through a wire much longer than $\xi$. The conductances given for 3000 nm are therefore those of an ideal, fully coherent wire, not a prediction for a measurement.

## (g) Disordered strips

**Question.** Hard-wall strips have unequal channels, contrary to the DMPK assumption. Do the following simulations support part (e)?

An Anderson strip has 19 rows, spacing $a=4.0$ nm and hopping $t=35.5$ meV. With energies in units of $t$ and $j$ measured from the centre,

$$e^{i\phi j}\psi_{k+1,j}+e^{-i\phi j}\psi_{k-1,j}=(4+V_{kj}-E)\psi_{kj}-\psi_{k,j+1}-\psi_{k,j-1},\qquad\phi=\frac{eBa^2}\hbar .$$

The growth rates of the solutions along the strip are the limits of $x_n/L$. The energy $E$ is the Fermi energy of part (f), 35.7 meV, plus a disorder-induced shift of $-2.7$ meV. The random potential $V$ has a uniform distribution of full width 62.1 meV. The self-consistent Born approximation fixes this width so that the bulk lattice has $l=77.7$ nm; nothing is fitted to $\xi$. Errors are standard errors over independent strips.

| | $B=0$ | $B=0.5$ T |
|---|---|---|
| $\xi$ (nm) | $547\pm14$ | $904\pm28$ |
| $x_2/x_1$ | 2.04 | 3.00 |

The sum of the six smallest exponents with field, divided by that without, is 0.986.

**Answer.** Yes, for this strip. The ratio of localization lengths is $1.65\pm0.07$, within one standard error of $12/7$ and five below 2. Another disorder sample gives $536\pm10$ and $975\pm24$ nm, a ratio of $1.82\pm0.06$, and $x_2/x_1=1.98$ and 3.24, so $x_2/x_1$ is uncertain by 0.1 to 0.2. The pooled ratio is $1.75\pm0.04$. At $N=6$ the data thus favour the finite-$N$ formula over a full doubling. The values of $x_2/x_1$ agree with $1+\beta=2$ and 3, and the exponent sum is nearly unchanged. The growth of $\xi$ therefore comes from the change of symmetry: by part (e), a longer $l$ would have lowered the sum roughly in proportion and left $x_2/x_1$ nearly unchanged. The lengths themselves lie within about 5% of the DMPK values, so unequal channels have little effect on $\xi$ here; one strip does not establish this for other widths or disorder. The higher exponents are affected more: the sixth lies 15 to 20% above (3), and the sum itself is about 9% above $N/2l$. Only its independence of the field carries over to the strip.

Statistically equivalent channels provide a separate test. For $N=4$, the growth rates of products of isotropic slices, found without the DMPK equation, give $\xi/l=5.00$, 7.94 and 14.02 for $\beta=1,2,4$. The formula gives 5, 8 and 14. For $N=2$, $\beta=2$, composing scattering matrices from $L=3\xi$ to $6\xi$ changes $\ln g$ by $-5.97$ on average, against $-6$. The variance of this change is 11.1, 7% below the asymptotic 12; these data do not separate sampling noise from finite-length corrections. The remaining values are in the numerical output.

## Table of computed values

```
ISOTROPIC SLICES, N = 4
beta=1: xi/l computed 5.00, law 5
  l*x_n/L: 0.200 0.399 0.599 0.799  sum 1.998
beta=2: xi/l computed 7.94, law 8
  l*x_n/L: 0.126 0.373 0.625 0.873  sum 1.997
beta=4: xi/l computed 14.02, law 14
  l*x_n/L: 0.071 0.357 0.643 0.927  sum 1.998
LN G FROM 3 xi TO 6 xi, N = 2, beta = 2
mean change -5.97, law -6.00
variance of change 11.13, law 12.00
GaAs WIRE (rough typical inputs)
width 80 nm, well 15 nm, field 0.5 T
density 1.0e+12 cm^-2, mobility 3000 cm2/Vs
effective mass 0.067 m_e
Fermi wave number 0.2507 1/nm, energy 35.7 meV
k_F W/pi = 6.38, channels N = 6
transport mean free path 49.5 nm, l = 77.7 nm
xi no field 544 nm, with field 933 nm
predicted ratio 2N/(N+1) = 1.714
wire length 3000 nm
  no field: -2L/xi = -11.02, std of ln G = 4.70
  field: -2L/xi = -6.43, std of ln G = 3.59
typical G gain factor 99
ANDERSON STRIP
rows 19, spacing 4.0 nm, hopping 35.5 meV
disorder full width 62.1 meV
energy shift -2.72 meV
xi no field 547 +- 14 nm
xi with field 904 +- 28 nm
ratio 1.65 +- 0.07
x2/x1 no field 2.04 (law 2), field 3.00 (law 3)
sum of N exponents, field/no field 0.986
strip xi / DMPK xi: 1.00 no field, 0.97 field
NEGLECTED EFFECTS
cyclotron radius 330 nm, mobility*field 0.150
flux through xi*W 5.3 h/e
Zeeman splitting 12.7 ueV (g = 0.44)
level spacing in xi*W 82 ueV = 0.95 K
broadening 5.8 meV, subband spacing 11.4 meV
second well subband 75 meV above first
nonparabolicity E_F/gap 0.025 (gap 1.42 eV)
spin-orbit coefficient 20 meV nm^3
spin-orbit length: linear 1010, cubic 1810 nm
dephasing length = xi at 80 mK (no field), 16 mK (field)
```
